# Bardeen's tunnelling matrix element as a surface integral: two derivations

The coupling between two channels can be found by solving the whole structure again for each barrier thickness. One can also solve each well once and obtain the coupling from the two wavefunctions on a surface inside the barrier. For the second way one must show that the surface integral is the coupling, how far its value depends on where the surface lies, and how thick the barrier must be.

## Setting and result

Hartree atomic units are used until the worked example. One electron moves in a real potential $U(\mathbf r)$ with a real effective mass $m(\mathbf r)$, in electron masses, and no magnetic field:

$$H=-\tfrac12\nabla\cdot\frac1m\nabla+U .$$

Two wells, L and R, are separated by a barrier. A surface $S$ inside the barrier divides space into $\Omega_L$ and $\Omega_R$, and its unit normal $\mathbf n$ points from L to R. Define $H_L$ to equal $H$ in $\Omega_L$ and throughout the barrier, with the right well replaced by more barrier. $H_R$ is defined in the same way with the left well removed. Thus $H$ is not the sum of $H_L$ and $H_R$. Let

$$H_L\psi_L=E_L\psi_L,\qquad H_R\psi_R=E_R\psi_R,$$

with both bound states normalised. The result is that, for $E_L=E_R$, the coupling between the wells is

$$J=\frac12\int_S\frac1m\left(\psi_R^*\,\partial_n\psi_L-\psi_L\,\partial_n\psi_R^*\right)dS .\tag{1}$$

With $\hbar$ restored, the prefactor is $\hbar^2/2$. The small parameter is the tunnelling factor $\varepsilon\sim e^{-\kappa b}$, where $b$ is the barrier thickness and $\kappa$ the decay constant. Powers of $\kappa b$ may multiply the orders in $\varepsilon$ quoted below.

## First derivation: transfer of amplitude

At an abrupt interface $1/m$ jumps, so it is safer to use the energy form than to differentiate $1/m$:

$$a(f,g)=\int\left[\frac{\nabla f^*\cdot\nabla g}{2m}+Uf^*g\right]d^3r .$$

The form $a_L$ is built in the same way from $H_L$, and $a_L(f,\psi_L)=E_L\langle f|\psi_L\rangle$ for any bound $f$. Define

$$M=\langle\psi_R|H-H_L|\psi_L\rangle\equiv a(\psi_R,\psi_L)-a_L(\psi_R,\psi_L).$$

Take the trial state

$$\Psi=c_Le^{-iE_Lt}\psi_L+c_Re^{-iE_Rt}\psi_R$$

and project $i\partial_t\Psi=H\Psi$ on $\psi_R$. Write $s=\langle\psi_R|\psi_L\rangle$, $\omega=E_R-E_L$ and $D_R=\langle\psi_R|H-H_R|\psi_R\rangle$. The projection is

$$e^{-iE_Lt}(i\dot c_L+E_Lc_L)s+e^{-iE_Rt}(i\dot c_R+E_Rc_R)$$
$$=e^{-iE_Lt}c_L(E_Ls+M)+e^{-iE_Rt}c_R(E_R+D_R).$$

The terms in $E_Ls$ and $E_R$ cancel. Multiplication by $e^{iE_Rt}$ leaves

$$i\dot c_R+is\,\dot c_Le^{i\omega t}=Mc_Le^{i\omega t}+D_Rc_R .$$

Both $M$ and $s$ contain one tail that has crossed the barrier, so they are of order $\varepsilon$. $D_R$ contains two such tails and is of order $\varepsilon^2$. Since $\dot c_L$ is itself of order $\varepsilon$, the term $s\dot c_L$ is also of order $\varepsilon^2$. To leading order,

$$i\dot c_R=Me^{i\omega t}c_L .\tag{2}$$

At resonance the projection on $\psi_L$ gives $i\dot c_L=M^*c_R$. An electron that starts on the left then has $c_L=\cos|M|t$ and $|c_R|^2=\sin^2|M|t$, and the two stationary energies differ by $2|M|$.

It remains to turn $M$ into a surface integral. $H-H_L$ vanishes in $\Omega_L$, so both forms need integrating over $\Omega_R$ alone, where $H=H_R$. The outward normal of $\Omega_R$ on $S$ is $-\mathbf n$. In the first form, integrate by parts so that the derivatives act on $\psi_R^*$:

$$\int_{\Omega_R}\frac{\nabla\psi_R^*\cdot\nabla\psi_L}{2m}d^3r=-\int_S\frac{\psi_L\partial_n\psi_R^*}{2m}dS-\int_{\Omega_R}\psi_L\nabla\cdot\frac{\nabla\psi_R^*}{2m}d^3r .$$

Interfaces inside $\Omega_R$ add nothing, because $\psi_L$ and the normal part of $\nabla\psi_R/m$ are continuous there. Adding the potential term and using the equation for $\psi_R$ gives

$$a_{\Omega_R}=-\int_S\frac{\psi_L\partial_n\psi_R^*}{2m}dS+E_R\int_{\Omega_R}\psi_R^*\psi_L\,d^3r .$$

In the second form, let the derivatives act on $\psi_L$, which satisfies the equation of $H_L$:

$$a_{L,\Omega_R}=-\int_S\frac{\psi_R^*\partial_n\psi_L}{2m}dS+E_L\int_{\Omega_R}\psi_R^*\psi_L\,d^3r .$$

Subtraction gives

$$M=J+(E_R-E_L)\int_{\Omega_R}\psi_R^*\psi_L\,d^3r .\tag{3}$$

No small quantity has been dropped in (3). At equal energies $M=J$, and since $M$ does not refer to the position of $S$, neither does $J$, as long as $S$ stays in the common barrier.

## Second derivation: two stationary states

Now let the wells be mirror images, and consider two real eigenstates of the full $H$, $\Psi_1$ and $\Psi_2$, with $E_1<E_2$. Multiply the equation for $\Psi_2$ by $\Psi_1$, subtract the same expression with the labels exchanged, and integrate over $\Omega_R$. The potential cancels. The kinetic part becomes a surface term, whose sign is reversed by the outward normal $-\mathbf n$:

$$(E_2-E_1)\int_{\Omega_R}\Psi_1\Psi_2\,d^3r=\frac12\int_S\frac1m(\Psi_1\partial_n\Psi_2-\Psi_2\partial_n\Psi_1)dS .\tag{4}$$

This is an identity. The approximation enters with the form of the lowest pair,

$$\Psi_1\simeq\frac{\psi_L+\eta\psi_R}{\sqrt2},\qquad \Psi_2\simeq\frac{\psi_L-\eta\psi_R}{\sqrt2},\qquad \eta=\pm1 .$$

The normalisation corrections due to the overlap multiply both sides of (4) equally and cancel. In the volume integral the cross terms cancel:

$$\int_{\Omega_R}\Psi_1\Psi_2\,d^3r=\frac12\int_{\Omega_R}(\psi_L^2-\psi_R^2)d^3r=-\frac12(1-p_L-p_R),$$

where $p_L$ and $p_R$ are the weights of the two states on the wrong side of $S$. In the surface integrand the products of a function with its own derivative cancel:

$$\Psi_1\partial_n\Psi_2-\Psi_2\partial_n\Psi_1=\eta(\psi_R\partial_n\psi_L-\psi_L\partial_n\psi_R).$$

The right side of (4) is therefore $\eta J$. With $S$ near the middle of the barrier, $p_L$ and $p_R$ are of order $\varepsilon$ and are dropped, so that

$$E_2-E_1=-2\eta J=2|J| .\tag{5}$$

The left side is positive, so $\eta$ has the sign opposite to $J$. For positive $\psi_L$ and $\psi_R$, $\psi_L$ falls and $\psi_R$ rises along $\mathbf n$. Then $J<0$, $\eta=+1$, and the state without a node lies lower.

## What each derivation assumes

Both treat one electron in a fixed potential, and for transfer between two levels both need the other levels to lie much further away than $|J|$. They place the approximation differently. The first approximates the motion by two amplitudes, while its step from volume to surface is an identity. It allows unequal wells and a continuum on one side, and $S$ may lie anywhere in the barrier. Its price is the construction of $H_L$ and $H_R$ with a common barrier.

The second starts from an identity between true eigenstates and approximates their shape. It never uses the operator $H-H_L$, but as given it requires mirror symmetry, real functions and a surface well away from both wells. If $S$ touches the right well, $p_R$ no longer vanishes for a thick barrier, and small errors in $\Psi_1$ and $\Psi_2$ are multiplied there by a large $\psi_R$. The value of $J$ is still correct at that surface, but this argument no longer proves it.

For mirror-image planar wells the error of (5) is smaller than either argument suggests. In the barrier the even and odd states are $\cosh\kappa z$ and $\sinh\kappa z$. Their logarithmic slopes at the well edge have magnitudes

$$\kappa\frac{1-e^{-\kappa b}}{1+e^{-\kappa b}}\quad\text{and}\quad\kappa\frac{1+e^{-\kappa b}}{1-e^{-\kappa b}} ,$$

which differ by the sign of $e^{-\kappa b}$. In an expansion of the two energies, even powers are common to both and cancel in the splitting. The relative correction to $2|J|$ therefore begins at $e^{-2\kappa b}$, multiplied by a polynomial in $b$.

## Unequal levels

For $E_L\ne E_R$, $J$ by itself depends on the surface. Let $S_L$ and $S_R$ be the parts of $s$ that come from $\Omega_L$ and $\Omega_R$. Symmetric orthogonalisation of the two states subtracts $\frac12s(E_L+E_R)$ from $\langle\psi_R|H|\psi_L\rangle=E_Ls+M$, to first order in $s$. The coupling becomes

$$t=M-\tfrac12\omega s=J+\tfrac12(E_R-E_L)(S_R-S_L),\tag{6}$$

which does not depend on the surface. The two-level matrix with diagonal $E_L$, $E_R$ and off-diagonal element $t$ has the gap $\sqrt{\omega^2+4|t|^2}$, and the largest transfer is $4|t|^2/(\omega^2+4|t|^2)$. Detuning by more than $2|t|$ thus keeps more than half of the probability at home.

## Decay into a contact

Let the right side be a continuum with $\langle\psi_E|\psi_{E'}\rangle=\delta(E-E')$. With $c_L\simeq1$, equation (2) gives the transferred probability

$$P(t)=\int|M_E|^2\frac{4\sin^2(\omega t/2)}{\omega^2}dE,\qquad M_E=J_E+\omega S_{R,E},\quad\omega=E-E_L .$$

The kernel has area $2\pi t$ and narrows around $\omega=0$. The square of the volume term cancels $\omega^2$, and the cross term cancels one power of $\omega$. For smooth $J_E$ and $S_{R,E}$ both stay bounded and add no steady rate. Hence

$$\Gamma=2\pi|J_{E_L}|^2 ,\tag{7}$$

for times short against $1/\Gamma$ but long enough for the kernel to be narrower than the energy range over which $J_E$ varies.

## Planar wells

Let two equal wells of width $w$ have mass $m_w$, and the barrier mass $m_b$ and height $V_0$. The in-plane momentum is conserved, and (1) becomes a statement per in-plane state. If $A^2$ is the density of one isolated state at its well edge,

$$\psi_L=Ae^{-\kappa(z+b/2)},\qquad\psi_R=Ae^{-\kappa(b/2-z)}$$

in the barrier. Each of the two terms in (1) contributes $-\kappa A^2e^{-\kappa b}$, so

$$M=-\frac{\kappa}{m_b}A^2e^{-\kappa b}.\tag{8}$$

Inside the well the state is proportional to $\cos ku$, with $u$ measured from the centre. Integrating its square over the well and both tails gives

$$A^2=\frac{\cos^2(kw/2)}{w/2+\sin(kw)/2k+\cos^2(kw/2)/\kappa}.$$

Now replace the right well by a half-infinite contact with the same mass and band edge as the well. Its state is $C\sin[k(z-b/2)+\delta]$ in the contact and $Be^{\kappa(z-b/2)}$ in the barrier. A sine normalised in $k$ has squared amplitude $2/\pi$. Changing to energy multiplies this by $dk/dE=m_w/k$, so $C^2=2m_w/(\pi k)$. Continuity of $\psi$ and $\psi'/m$ gives $C\sin\delta=B$ and $C\cos\delta=qB$, with $q=\kappa m_w/(km_b)$, hence $B^2=C^2/(1+q^2)$. Replacing one factor $A$ in (8) by $B$ and using (7),

$$\Gamma=\frac{4m_w\kappa^2A^2e^{-2\kappa b}}{m_b^2k(1+q^2)} .\tag{9}$$

The splitting falls as $e^{-\kappa b}$ and the decay width as $e^{-2\kappa b}$, since the first is an amplitude and the second a rate.

## Spherical wells

For two equal spherical wells at distance $D$, with unit mass, let the outer tail be $Ae^{-\kappa r}/r$. Replace $\psi_R$ inside its well by the continued tail $\varphi=Ae^{-\kappa r'}/r'$, where $r'$ is the distance from the right centre. This does not change $J$ on a plane in the barrier. The vector $\mathbf W=\frac12(\varphi\nabla\psi_L-\psi_L\nabla\varphi)$ is then free of divergence in $\Omega_R$ except at that centre. Its flux $J$ into $\Omega_R$ equals minus its outward flux through a small sphere around the centre. There $\partial_{r'}\varphi\simeq-A/r'^2$, so the outward flux is $4\pi r'^2\cdot\psi_LA/(2r'^2)=2\pi A\psi_L$, and

$$M=-2\pi A^2\frac{e^{-\kappa D}}{D}.$$

For radius 1 bohr, interior wave number 2 bohr$^{-1}$ and $D=5$ bohr, the midplane integral and the volume integral of $\psi_R(H-H_L)\psi_L$ both give $-0.0050725$ hartree. A plane through the centre of the right well gives 0.311 of this. The first derivation shows why: such a plane collects the part of the volume integral beyond it, which here is the far half of the well, where $\psi_L$ is weaker.

## Two coupled GaAs channels

Take $w=7$ nm, $b=4$ nm, $V_0=0.23$ eV, $m_w=0.067$ and $m_b=0.092$, which are rough values for GaAs/Al$_{0.3}$Ga$_{0.7}$As. The isolated level is $E_0=48.75$ meV, with $k=0.2928$ nm$^{-1}$, $\kappa=0.6616$ nm$^{-1}$, $A^2=0.04973$ nm$^{-1}$ and $e^{-\kappa b}=0.0709$. From $E_0=\hbar^2k^2/2m_w$, the unit factor $\hbar^2/m_e$ is $0.0762$ eV nm$^2$. Equation (8) gives

$$M=-0.0762\times\frac{0.6616}{0.092}\times0.04973\times0.0709\ \text{eV}=-1.93\ \text{meV},$$

or $-7.10\times10^{-5}$ hartree. The splitting is $2|M|=3.8646$ meV. For the same model, exact matching of the coupled wells gives 3.8635 meV and diagonalisation on a grid 3.8640 meV. Complete transfer takes $\pi\hbar/2|M|=0.535$ ps. Propagation under the full Hamiltonian during this time follows the $\sin^2$ law to within about 0.004 in probability.

For the contact, $q=1.65$, and (9) gives $\Gamma=0.243$ meV and an escape time of 2.71 ps. The complex energy of the outgoing-wave state gives the same width to three figures. A sheet of $10^{10}$ electrons per cm$^2$ would leak at first with $en\Gamma/\hbar\approx590$ A/cm$^2$, if the contact states at $E_0$ are empty and the bands flat.

With the other parameters fixed, the errors of the splitting relative to exact matching are 0.39%, 0.028% and 0.001% at $b=2$, 4 and 6 nm. Those of the width, relative to the complex-energy result, are $-1.2\%$, $0.006\%$ and $0.007\%$. Both errors change sign, that of the splitting near 7 nm and that of the width just below 4 nm. The small splitting error at 6 nm and the small width error at 4 nm therefore partly reflect a nearby zero and are no measure of typical accuracy.

Narrowing the right well by 0.3 nm, about one monolayer, detunes the levels by 2.81 meV. Equation (6) gives $t=-2.02$ meV, hence a gap of $\sqrt{2.81^2+4.05^2}=4.93$ meV, against 4.92 meV on the grid. The largest transfer falls to 0.675 in the two-state model and 0.66 on the grid.

## Beside the real structure

The errors of the model exceed those of the surface integral. Energy-dependent masses, estimated with rough band gaps, raise the splitting to 4.27 meV, by about 10%. In-plane energy $E_\parallel$ lowers the effective barrier by $E_\parallel(1-m_w/m_b)$; for $E_\parallel=kT$ at 300 K this raises $|M|$ by 4.3%. A barrier thicker by 0.3 nm lowers it by 18%. A field of 0.0035 MV/cm detunes the wells by $2|M|$, as does a sheet charge of about $2.5\times10^{10}$ cm$^{-2}$ if its whole field passes from one well to the other. At such densities and above, the levels need a self-consistent potential first. At $10^{10}$ cm$^{-2}$ the Fermi energy is 0.36 meV, well below $kT=6.6$ meV at 77 K, so degeneracy matters little there.

Collision broadening, estimated from rough mobilities of $10^5$ and $8\times10^3$ cm$^2$/Vs, is 0.17 meV at 77 K and 2.2 meV at 300 K. Mobility gives little weight to small-angle scattering, and monolayer steps at the interfaces can detune the wells by a few meV, so the true broadening may be larger. Coherent transfer is thus plausible in a cold structure with smooth interfaces, but at room temperature the broadening is comparable with the splitting and (2) needs a damping term. Thermionic escape is negligible at 77 K. At 300 K the crude attempt-rate figure in the output, 6% of tunnel escape, is too high, because it gives the states above the barrier the attempt rate of the ground state. The thermal flux over the barrier top, $(kT/2\pi\hbar)\,e^{-(V_0-E_0)/kT}$ per direction at zero in-plane momentum, is 1.5% of tunnel escape for unit transmission, and about 0.5% towards the contact once the transmission of the barrier is included. Tunnelling from the thermally occupied second level, at 0.182 eV with a width of about 4 meV, matters more: it adds about 9% at 300 K. Phonon-assisted tunnelling, the X valley of the barrier and many-body effects are left out. The numerical output below lists the main values.

## Calculated quantities

```
Well width: 7 nm
Barrier thickness b: 4 nm
Barrier height (rough): 0.23 eV
Well mass (rough): 0.067 m_e
Barrier mass (rough): 0.092 m_e
Isolated level E0: 48.746 meV
Wave number k: 0.29278 1/nm
Decay constant kappa: 0.66157 1/nm
Edge density A^2: 0.049727 1/nm
exp(-kappa b): 0.070914
M, surface integral: -1.932281 meV
M, volume integral: -1.932281 meV
M converted: -7.101e-05 hartree
Splitting 2|M|: 3.8646 meV
Splitting, exact matching: 3.8635 meV
Splitting, grid: 3.864 meV
Full transfer time: 0.5351 ps
Largest error of sin^2 law: 0.004
b (nm), exp(-2 kappa b), splitting error (%), width error (%):
  2.0  7.091e-02  0.3907  -1.2179
  4.0  5.029e-03  0.0281  0.0063
  6.0  3.566e-04  0.0010  0.0070
Escape width, golden rule: 0.24325 meV
Escape width, complex pole: 0.24323 meV
Escape time hbar/Gamma: 2.706 ps
Sheet density for leakage: 1e+10 cm^-2
Leakage current density: 592.1 A/cm^2
Right well narrowed by: 0.3 nm
Detuning E_R-E_L: 2.811 meV
Detuned coupling t: -2.023 meV
Detuned gap, two-state: 4.927 meV
Detuned gap, grid: 4.922 meV
Largest transfer, two-state: 0.675
Largest transfer, grid: 0.66
3D wells: M by plane: -0.005072516 hartree
3D wells: M by volume: -0.005072516 hartree
3D wells: cut-well plane / true M: 0.311
Nonparabolic splitting (rough gaps): 4.269 meV
|M| change, in-plane energy kT at 300 K: 4.3 %
|M| change, barrier thicker by 0.3 nm: -18 %
Field that detunes by 2|M|: 0.00351 MV/cm
Sheet charge that detunes by 2|M|: 2.5e+10 cm^-2
Fermi energy at leakage density: 0.357 meV
kT at 77 K: 6.64 meV
Rough mobility at 77 K: 1e+05 cm2/Vs
Collision broadening at 77 K: 0.17 meV
Thermionic/tunnel escape at 77 K: 9.4e-11
kT at 300 K: 25.9 meV
Rough mobility at 300 K: 8e+03 cm2/Vs
Collision broadening at 300 K: 2.2 meV
Thermionic/tunnel escape at 300 K: 0.062
```
